# Why atoms do not end at Z = 137: a numerical check

```python
"""
Result under test: the Dirac 1s level of a finite nucleus is smooth through
Z = 1/alpha, passes E = 0 later and reaches E = -mc^2 only near Z = 170.
For a point nucleus E = sqrt(1-zeta^2), which stops at zeta = Z*alpha = 1.
Units inside: hbar = m = c = 1 (length = reduced Compton wavelength).
G, F: large and small radial functions (times r), kappa = -1.
Nucleus: uniformly charged sphere, R = r0*A^(1/3), A = 2.5 Z.
Threshold condition under test: outside G = K_{i nu}(sqrt(8 zeta r)),
nu = 2 sqrt(zeta^2-1), matched at R to the regular interior power series.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

alpha = const.fine_structure
compton_fm = const.hbar / (const.m_e * const.c) * 1e15
mc2_keV = const.m_e * const.c**2 / const.e / 1e3
Z_point = 1 / alpha


def nuclear_radius(Z, r0=1.2):
    return r0 * (2.5 * Z) ** (1 / 3) / compton_fm


def nuclear_potential(r, Z, R):
    inside = -(Z * alpha) / (2 * R) * (3 - (r / R) ** 2)
    return np.where(r < R, inside, -Z * alpha / r)


def level(Z, R, cloud=None, rmax=60.0, n=4000, state=0, vector=False):
    """Diagonalize the radial Dirac Hamiltonian on a staggered log grid.

    Even points carry G, odd points carry F. The n lowest eigenvalues form
    the negative branch, so index n is the 1s level below the critical Z.
    """
    t = np.linspace(np.log(R / 200), np.log(rmax), 2 * n)
    r = np.exp(t)
    h = 2 * (t[1] - t[0])
    V = nuclear_potential(r, Z, R)
    if cloud is not None:
        V = V + cloud(r, Z)
    diagonal = V + np.where(np.arange(2 * n) % 2 == 0, 1.0, -1.0)
    weight = np.where(np.arange(2 * n) % 2 == 0, r**-1.5, r**0.5)
    sign = np.where(np.arange(2 * n - 1) % 2 == 0, -1.0, 1.0)
    off = sign * weight[:-1] * weight[1:] / h
    pick = (n + state, n + state)
    if not vector:
        return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                                select='i', select_range=pick)[0]
    E, v = eigh_tridiagonal(diagonal, off, select='i', select_range=pick)
    return E[0], v[:, 0], r


def charge_at_energy(E, radius, low, high, **options):
    return brentq(lambda Z: level(Z, radius(Z), **options) - E,
                  low, high, xtol=1e-6)


def threshold_mismatch(Z, R):
    """F_out*G_in - G_out*F_in at r = R for E = -1."""
    zeta = Z * alpha
    p, q, s = 1.5 * zeta, 1.5 * zeta - 2 * R, 0.5 * zeta
    a, b = [1.0], [-q / 3]
    for k in range(1, 40):
        a.append((p * b[k-1] - (s * b[k-2] if k > 1 else 0)) / (2 * k))
        b.append(-(q * a[k] - s * a[k-1]) / (2 * k + 3))
    G_in, F_in = sum(a), sum(b)
    x = np.sqrt(8 * zeta * R)
    nu = 2 * np.sqrt(zeta**2 - 1)
    u = np.linspace(0, np.arccosh(1 + 700 / x), 4001)
    f = np.exp(-x * np.cosh(u)) * np.cos(nu * u) * (u[1] - u[0])
    f[0] *= 0.5
    K, xdK = f.sum(), -(x * np.cosh(u) * f).sum()
    return (0.5 * xdK - K) / zeta * G_in - K * F_in


def critical_from_matching(radius):
    def g(Z):
        return threshold_mismatch(Z, radius(Z))
    Z, step = Z_point + 0.004, 0.05
    while g(Z) * g(Z + step) > 0:
        Z += step
        assert Z < 220
    return brentq(g, Z, Z + step, xtol=1e-10)


# Point nucleus: formula against diagonalization with a tiny sphere
tiny = 0.01 / compton_fm
E80_point = np.sqrt(1 - (80 * alpha) ** 2)
E80_tiny = level(80, tiny)
assert abs(E80_tiny - E80_point) < 1e-4
E137_point = np.sqrt(1 - (137 * alpha) ** 2)

# Powers at the origin of a point charge, from the leading linear system
zeta138 = 138 * alpha
powers = np.linalg.eigvals(np.array([[1, zeta138], [-zeta138, -1]]))
gamma138 = np.sqrt(zeta138**2 - 1)
assert np.max(np.abs(powers.real)) < 1e-10
assert abs(np.max(powers.imag) - gamma138) < 1e-10

# Finite nucleus: ordinary power r^1 at the centre although zeta > 1
R150 = nuclear_radius(150)
E150, v150, r150 = level(150, R150, vector=True)
rG, G = r150[::2], np.abs(v150[::2]) / np.sqrt(r150[::2])
i1, i2 = np.searchsorted(rG, [R150 / 40, R150 / 20])
centre_power = np.log(G[i2] / G[i1]) / np.log(rG[i2] / rG[i1])
assert abs(centre_power - 1) < 0.01

# Smoothness at Z = 1/alpha, and the slope theorem at fixed radius
d = 0.1
E_left, E_mid, E_right = [level(Z, nuclear_radius(Z))
                          for Z in (Z_point - d, Z_point, Z_point + d)]
slope_left, slope_right = (E_mid - E_left) / d, (E_right - E_mid) / d
assert abs(slope_left / slope_right - 1) < 0.02
point_slope = -np.sqrt(1 - ((Z_point - d) * alpha) ** 2) / d
R_fix = nuclear_radius(Z_point)
_, v, r = level(Z_point, R_fix, vector=True)
slope_theorem = np.sum(v**2 * nuclear_potential(r, Z_point, R_fix)) / Z_point
slope_fixed = (level(Z_point + d, R_fix) - level(Z_point - d, R_fix)) / (2*d)
assert abs(slope_theorem / slope_fixed - 1) < 1e-3

# Zero crossing and critical charge, by two roads
Z_zero = charge_at_energy(0.0, nuclear_radius, 138, 168)
Zc = charge_at_energy(-1.0, nuclear_radius, 150, 185)
Zc_match = critical_from_matching(nuclear_radius)
assert abs(Zc - Zc_match) < 0.02
assert Z_point < Z_zero < Zc and 168 < Zc < 174
Zc_small_box = charge_at_energy(-1.0, nuclear_radius, 150, 185, rmax=30.0)
assert abs(Zc_small_box - Zc) < 0.01
Zc_1fm = charge_at_energy(-1.0, lambda Z: 1 / compton_fm, 138, 175)
Zc_1fm_match = critical_from_matching(lambda Z: 1 / compton_fm)
assert abs(Zc_1fm - Zc_1fm_match) < 0.02

# Threshold state and the next s level
Rc = nuclear_radius(Zc)
_, vc, rc = level(Zc, Rc, vector=True)
mean_radius = np.sum(vc**2 * rc)
E_2s = level(Zc, Rc, state=1)
assert -1 < E_2s < 1
slope_c = (level(Zc, Rc) - level(Zc - 0.2, nuclear_radius(Zc - 0.2))) / 0.2

# Shrinking nucleus: critical charge falls to 1/alpha logarithmically
radii_fm = [1.0, 1e-2, 1e-4, 1e-8, 1e-30]
Zc_radii = [critical_from_matching(lambda Z, R=R: R / compton_fm)
            for R in radii_fm]
assert np.all(np.diff(Zc_radii) < 0) and Zc_radii[-1] > Z_point
log_product = (np.sqrt((Zc_radii[-1] * alpha) ** 2 - 1)
               * np.log(compton_fm / radii_fm[-1]))
assert abs(log_product / np.pi - 1) < 0.05
E150_shrink = [level(150, R150 / k) for k in (1, 2, 4)]
assert np.all(np.diff(E150_shrink) < 0) and E150_shrink[-1] > -1

# Thomas-Fermi cloud: phi'' = phi^(3/2)/sqrt(x), solved in s = sqrt(x)
s = np.linspace(0, 15, 400)
guess = np.array([(1 + s**2 / 2) ** -2.0, -(1 + s**2 / 2) ** -3.0])
tf = solve_bvp(lambda s, y: np.array([2 * s * y[1],
                                      2 * np.maximum(y[0], 0) ** 1.5]),
               lambda ya, yb: np.array([ya[0] - 1, yb[0]]),
               s, guess, tol=1e-7, max_nodes=20000)
assert tf.success
s_fine = np.linspace(0, 15, 20001)
density = 2 * s_fine**2 * np.maximum(tf.sol(s_fine)[0], 0) ** 1.5
electron_fraction = np.sum((density[1:] + density[:-1]) / 2) * s_fine[1]
assert abs(electron_fraction - 1) < 2e-3


def tf_length(Z):
    return 0.5 * (3 * np.pi / 4) ** (2 / 3) / alpha * Z ** (-1 / 3)


def cloud(r, Z):
    return Z * alpha * (1 - tf.sol(np.sqrt(r / tf_length(Z)))[0]) / r


Zc_screened = charge_at_energy(-1.0, nuclear_radius, 150, 185, cloud=cloud)
cloud_mean = np.sum(vc**2 * cloud(rc, Zc))
shift_estimate = cloud_mean / abs(slope_c)
assert Zc_screened > Zc
assert abs(shift_estimate / (Zc_screened - Zc) - 1) < 0.15

print(f"1/alpha = {Z_point:.3f}")
print(f"electron rest energy mc^2 = {mc2_keV:.3f} keV")
print(f"reduced Compton wavelength = {compton_fm:.3f} fm")
print(f"point nucleus, Z=80: E = {E80_point:.5f} mc^2")
print(f"sphere of 0.01 fm, Z=80: E = {E80_tiny:.5f} mc^2")
print(f"point nucleus, Z=137: E = {E137_point:.5f} mc^2")
print(f"point nucleus, Z=138: |imaginary gamma| = {gamma138:.4f}")
print(f"finite nucleus, Z=150: power of G at centre = {centre_power:.4f}")
print("finite nucleus, R = 1.2 (2.5 Z)^(1/3) fm:")
for Z in (80, 120, 137, 138, 150, 160, 165, int(np.floor(Zc))):
    R = nuclear_radius(Z)
    print(f"  Z={Z}: R = {R*compton_fm:.3f} fm, E_1s = {level(Z, R):.4f} mc^2")
print(f"E_1s at Z=1/alpha = {E_mid:.4f} mc^2")
print(f"slope just below 1/alpha = {slope_left:.5f} mc^2 per unit Z")
print(f"slope just above 1/alpha = {slope_right:.5f} mc^2 per unit Z")
print(f"point-nucleus mean slope, last 0.1 of Z = {point_slope:.3f} mc^2")
print(f"fixed R, slope from <V>/Z = {slope_theorem:.5f} mc^2 per unit Z")
print(f"fixed R, slope from differences = {slope_fixed:.5f} mc^2 per unit Z")
print(f"E_1s = 0 at Z = {Z_zero:.2f}")
print(f"critical Z, diagonalization = {Zc:.3f}")
print(f"critical Z, Bessel matching = {Zc_match:.3f}")
print(f"critical Z, half-size box = {Zc_small_box:.3f}")
print(f"nuclear radius at critical Z = {Rc*compton_fm:.3f} fm")
print(f"binding energy at critical Z = {2*mc2_keV:.1f} keV")
print(f"mean 1s radius at critical Z = {mean_radius*compton_fm:.1f} fm")
print(f"slope at critical Z = {slope_c:.5f} mc^2 per unit Z")
print(f"slope at critical Z = {slope_c*mc2_keV:.2f} keV per unit Z")
print(f"E_2s at critical Z = {E_2s:.4f} mc^2")
for r0 in (1.1, 1.3):
    Zr = critical_from_matching(lambda Z: nuclear_radius(Z, r0))
    print(f"critical Z with r0 = {r0} fm: {Zr:.2f}")
for R, Zr in zip(radii_fm, Zc_radii):
    print(f"critical Z for fixed R = {R:.0e} fm: {Zr:.3f}")
print(f"R = 1 fm, critical Z by diagonalization = {Zc_1fm:.3f}")
print(f"sqrt(zeta_c^2-1)*ln(1/R) at 1e-30 fm = {log_product:.4f}")
for k, E in zip((1, 2, 4), E150_shrink):
    print(f"Z=150, R = {R150*compton_fm/k:.3f} fm: E_1s = {E:.4f} mc^2")
print(f"Thomas-Fermi initial slope = {tf.sol(0.0)[1]:.4f}")
print(f"Thomas-Fermi length at critical Z = {tf_length(Zc)*compton_fm:.0f} fm")
print(f"mean cloud potential in 1s = {cloud_mean*mc2_keV:.1f} keV")
print(f"estimated screening shift of critical Z = {shift_estimate:.2f}")
print(f"computed screening shift of critical Z = {Zc_screened-Zc:.2f}")
print(f"critical Z with Thomas-Fermi screening = {Zc_screened:.2f}")
print("verified")
```

Running it gives:

```
1/alpha = 137.036
electron rest energy mc^2 = 510.999 keV
reduced Compton wavelength = 386.159 fm
point nucleus, Z=80: E = 0.81191 mc^2
sphere of 0.01 fm, Z=80: E = 0.81191 mc^2
point nucleus, Z=137: E = 0.02292 mc^2
point nucleus, Z=138: |imaginary gamma| = 0.1188
finite nucleus, Z=150: power of G at centre = 0.9988
finite nucleus, R = 1.2 (2.5 Z)^(1/3) fm:
  Z=80: R = 7.018 fm, E_1s = 0.8120 mc^2
  Z=120: R = 8.033 fm, E_1s = 0.4918 mc^2
  Z=137: R = 8.396 fm, E_1s = 0.2275 mc^2
  Z=138: R = 8.416 fm, E_1s = 0.2072 mc^2
  Z=150: R = 8.653 fm, E_1s = -0.1019 mc^2
  Z=160: R = 8.842 fm, E_1s = -0.4843 mc^2
  Z=165: R = 8.933 fm, E_1s = -0.7308 mc^2
  Z=169: R = 9.004 fm, E_1s = -0.9572 mc^2
E_1s at Z=1/alpha = 0.2268 mc^2
slope just below 1/alpha = -0.01999 mc^2 per unit Z
slope just above 1/alpha = -0.02006 mc^2 per unit Z
point-nucleus mean slope, last 0.1 of Z = -0.382 mc^2
fixed R, slope from <V>/Z = -0.02013 mc^2 per unit Z
fixed R, slope from differences = -0.02013 mc^2 per unit Z
E_1s = 0 at Z = 146.59
critical Z, diagonalization = 169.707
critical Z, Bessel matching = 169.706
critical Z, half-size box = 169.707
nuclear radius at critical Z = 9.017 fm
binding energy at critical Z = 1022.0 keV
mean 1s radius at critical Z = 118.5 fm
slope at critical Z = -0.06096 mc^2 per unit Z
slope at critical Z = -31.15 keV per unit Z
E_2s at critical Z = 0.4345 mc^2
critical Z with r0 = 1.1 fm: 168.65
critical Z with r0 = 1.3 fm: 170.72
critical Z for fixed R = 1e+00 fm: 153.136
critical Z for fixed R = 1e-02 fm: 142.818
critical Z for fixed R = 1e-04 fm: 139.921
critical Z for fixed R = 1e-08 fm: 138.168
critical Z for fixed R = 1e-30 fm: 137.156
R = 1 fm, critical Z by diagonalization = 153.136
sqrt(zeta_c^2-1)*ln(1/R) at 1e-30 fm = 3.1426
Z=150, R = 8.653 fm: E_1s = -0.1019 mc^2
Z=150, R = 4.327 fm: E_1s = -0.2201 mc^2
Z=150, R = 2.163 fm: E_1s = -0.3665 mc^2
Thomas-Fermi initial slope = -1.5881
Thomas-Fermi length at critical Z = 8462 fm
mean cloud potential in 1s = 41.8 keV
estimated screening shift of critical Z = 1.34
computed screening shift of critical Z = 1.33
critical Z with Thomas-Fermi screening = 171.04
verified
```
